# Static dielectric tensor from Born charges and the Lyddane-Sachs-Teller relation

## The decision: which dielectric constant?

A supercell calculation of a charged defect contains a spurious interaction between the defect and its periodic images. In an isotropic host the leading correction is proportional to $1/\varepsilon$, and a value of $\varepsilon$ must be chosen. If the ions are held at their perfect-lattice positions, only the electrons screen, and the choice is $\varepsilon^\infty$. If all ions relax, they screen as well, and the choice is the static constant $\varepsilon^0$. With the rough NaCl inputs used below, the two corrections differ by a factor of about 2.7, uncertain by a few tenths from the rounding of those inputs. These notes find $\varepsilon^0$ from quantities computed at the zone centre, and a check on it from phonon frequencies.

Conventions: SI units, $e>0$, vacuum permittivity $\varepsilon_{\rm v}$, primitive-cell volume $\Omega$. The field $\mathbf E$ is the macroscopic field inside the crystal, not the applied one. The crystal is an insulator, the response is linear, and the strain is fixed. "Electronic" means at frequencies far above the lattice vibrations and far below the gap.

## Simple case: a cubic crystal with two ions

Let $\mathbf w=\mathbf u_+-\mathbf u_-$ be the relative displacement of the two sublattices, $k$ its force constant at $\mathbf E=0$, and $\pm Z^*$ the Born charges. To second order the electric enthalpy per cell is

$$F=\tfrac12 k w^2-Z^*e\,\mathbf w\cdot\mathbf E-\tfrac12\varepsilon_{\rm v}\Omega(\varepsilon^\infty-1)E^2 .$$

The polarization is $\mathbf P=-\Omega^{-1}\partial F/\partial\mathbf E$ and the force on $\mathbf w$ is $-\partial F/\partial\mathbf w$:

$$\mathbf P=\frac{Z^*e}{\Omega}\mathbf w+\varepsilon_{\rm v}(\varepsilon^\infty-1)\mathbf E,\qquad \mathbf f=-k\mathbf w+Z^*e\,\mathbf E .$$

In a static field $\mathbf f=0$, so $\mathbf w=Z^*e\mathbf E/k$. Inserting this into $\mathbf P=\varepsilon_{\rm v}(\varepsilon^0-1)\mathbf E$ gives

$$\varepsilon^0=\varepsilon^\infty+\frac{Z^{*2}e^2}{\varepsilon_{\rm v}\Omega k}.$$

Limits: for $k\to\infty$ the ions cannot move and $\varepsilon^0\to\varepsilon^\infty$. For $k\to0^+$ the constant diverges, because at fixed macroscopic field no force then opposes the relative displacement.

**Frequencies.** The forces on the two ions are $\mathbf f$ and $-\mathbf f$, so $\ddot{\mathbf w}=(1/M_++1/M_-)\mathbf f=\mathbf f/\mu$, with $\mu$ the reduced mass:

$$\mu\ddot{\mathbf w}=-k\mathbf w+Z^*e\,\mathbf E .$$

In a lattice wave the vibration itself makes a field. Take a wavevector $\mathbf q$ small compared with the inverse lattice constant but large compared with $\omega/c$. Retardation is then negligible, $\mathbf q\times\mathbf E=0$, and $\mathbf E$ is parallel to $\mathbf q$. There is no free charge, so $\mathbf q\cdot\mathbf D=0$, where

$$\mathbf D=\varepsilon_{\rm v}\mathbf E+\mathbf P=\varepsilon_{\rm v}\varepsilon^\infty\mathbf E+\frac{Z^*e}{\Omega}\mathbf w .$$

- Transverse, $\mathbf w\perp\mathbf q$: the condition reduces to $\mathbf q\cdot\mathbf E=0$. Since $\mathbf E$ is parallel to $\mathbf q$, it vanishes, and $\omega_{\rm TO}^2=k/\mu$.
- Longitudinal, $\mathbf w\parallel\mathbf q$: now $\mathbf D=0$ and $\mathbf E=-Z^*e\,\mathbf w/(\varepsilon_{\rm v}\Omega\varepsilon^\infty)$. This field opposes the displacement and stiffens the mode:

$$\omega_{\rm LO}^2=\omega_{\rm TO}^2+\frac{Z^{*2}e^2}{\varepsilon_{\rm v}\mu\Omega\,\varepsilon^\infty}.$$

Define the ionic plasma frequency by $\omega_{\rm p}^2=Z^{*2}e^2/(\varepsilon_{\rm v}\mu\Omega)$. With $k=\mu\omega_{\rm TO}^2$ the static result reads $\varepsilon^0-\varepsilon^\infty=\omega_{\rm p}^2/\omega_{\rm TO}^2$. Dividing the LO equation by $\omega_{\rm TO}^2$,

$$\frac{\omega_{\rm LO}^2}{\omega_{\rm TO}^2}=1+\frac{\omega_{\rm p}^2}{\varepsilon^\infty\omega_{\rm TO}^2}=1+\frac{\varepsilon^0-\varepsilon^\infty}{\varepsilon^\infty}=\frac{\varepsilon^0}{\varepsilon^\infty}.$$

This is the Lyddane-Sachs-Teller relation. Charge, masses and volume have dropped out. Limit: for $Z^*=0$ both sides equal one.

## Numbers for NaCl

The inputs are rough values of the size known for the crystal, given to two figures: cubic lattice constant $a=5.6$ Å, $\varepsilon^\infty=2.3$, TO wavenumber 160 cm$^{-1}$, $Z^*=1.1$. They are not results of this calculation.

The face-centred cubic primitive cell has $\Omega=a^3/4=43.9$ Å$^3$. The masses 22.99 u and 35.45 u give $\mu=13.95$ u, or $2.316\times10^{-26}$ kg. The TO angular frequency is $3.014\times10^{13}$ rad/s, so $k=\mu\omega_{\rm TO}^2=21.0$ N/m. The definition of $\omega_{\rm p}$ gives a plasma wavenumber of 311.8 cm$^{-1}$. Then

$$\varepsilon^0=2.3+\left(\frac{311.8}{160}\right)^2=2.3+3.80=6.1,$$

$$\tilde\nu_{\rm LO}=160\,\sqrt{\frac{6.099}{2.3}}\ {\rm cm^{-1}}=160\times1.628\ {\rm cm^{-1}}\approx 260\ {\rm cm^{-1}},$$

which is 7.8 THz. Both $\varepsilon^0$ and $\tilde\nu_{\rm LO}$ are monotonic in each input, so their extremes lie at the corners of the input ranges. Moving every input by half a unit of its second figure gives 5.4 to 6.9 for $\varepsilon^0$ and 246 to 275 cm$^{-1}$ for the LO mode. These ranges express the rounding of the inputs and no other error.

The lattice supplies $3.80/5.10$, about 75 %, of the static polarization. The motion behind it is small: in a macroscopic field of $10^7$ V/m, $w=Z^*eE/k=0.084$ pm. For the defect correction, $\varepsilon^0/\varepsilon^\infty\approx2.7$, uncertain by a few tenths from the rounding of the inputs, is the factor lost by choosing the wrong constant.

## Any crystal: the tensor

Let ion $i$ have mass $M_i$ and displacement $u_{ib}$, with Cartesian indices $a,b$. The Born charge is now a tensor, defined at zero macroscopic field:

$$Z^*_{i,ab}=\frac{\Omega}{e}\frac{\partial P_a}{\partial u_{ib}} .$$

Collect all $u_{ib}$ in one column $u$, the Born charges in a matrix $Z^*$ with three rows, and the zero-field force constants in $C$. With $\mathbf P$ measured from its value in the undisturbed crystal, and no forces at equilibrium,

$$F=\tfrac12u^{T}Cu-e\,\mathbf E^{T}Z^*u-\tfrac12\varepsilon_{\rm v}\Omega\,\mathbf E^{T}(\varepsilon^\infty-1)\mathbf E .$$

The mixed derivative $-\partial^2F/\partial E_a\partial u_{ib}=eZ^*_{i,ab}$ can be read in two ways: as cell dipole per displacement, or as force per field. The equation of motion and the polarization are

$$M\ddot u=-Cu+eZ^{*T}\mathbf E,\qquad \mathbf P=\frac e\Omega Z^*u+\varepsilon_{\rm v}(\varepsilon^\infty-1)\mathbf E .$$

**Rigid shifts.** Moving the whole crystal by $\mathbf t$ causes no forces. It changes the cell dipole by the total cell charge times $\mathbf t$, which is zero. Hence $C$ gives zero on a uniform shift, and $\sum_iZ^*_i=0$. The three acoustic modes have zero frequency and no coupling to a uniform field.

**Modes.** Let $D=M^{-1/2}CM^{-1/2}$ have orthonormal eigenvectors $\xi_m$, $D\xi_m=\omega_m^2\xi_m$, and write $u=M^{-1/2}\sum_m\xi_mQ_m$. Multiply the equation of motion by $M^{-1/2}$ and project on $\xi_m$:

$$\ddot Q_m=-\omega_m^2Q_m+e\,\mathbf z_m\cdot\mathbf E,\qquad \mathbf z_m=Z^*M^{-1/2}\xi_m .$$

For a field varying as $e^{-i\omega t}$, $\ddot Q_m=-\omega^2Q_m$, so $Q_m=e\,\mathbf z_m\cdot\mathbf E/(\omega_m^2-\omega^2)$. Since $Z^*u=\sum_m\mathbf z_mQ_m$,

$$\varepsilon(\omega)=\varepsilon^\infty+\frac{e^2}{\varepsilon_{\rm v}\Omega}\sum_m\frac{\mathbf z_m\mathbf z_m^{T}}{\omega_m^2-\omega^2},$$

summed over optical modes. At $\omega=0$ this is the static tensor:

$$\boxed{\;\varepsilon^0_{ab}=\varepsilon^\infty_{ab}+\frac{e^2}{\varepsilon_{\rm v}\Omega}\sum_m\frac{z_{ma}z_{mb}}{\omega_m^2}\;}$$

**Limit: back to two ions.** For motion along one axis the optical eigenvector has components $\sqrt{\mu/M_+}$ and $-\sqrt{\mu/M_-}$. Its norm is $\mu/M_++\mu/M_-=1$. The mode charge is $Z^*\sqrt\mu\,(1/M_++1/M_-)=Z^*/\sqrt\mu$, and the boxed formula returns $Z^{*2}e^2/(\varepsilon_{\rm v}\Omega\mu\omega_{\rm TO}^2)$, as before.

**Limit: static masses.** Masses appear in $\mathbf z_m$ and $\omega_m$, yet $\varepsilon^0$ cannot depend on them, because the static balance $Cu=eZ^{*T}\mathbf E$ contains no mass. Changing the masses in a calculation is therefore a usable check.

**Sign.** If all $\omega_m^2>0$, then for a unit vector $\mathbf n$ the lattice part is $\mathbf n^T(\varepsilon^0-\varepsilon^\infty)\mathbf n\propto\sum_m(\mathbf n\cdot\mathbf z_m)^2/\omega_m^2\ge0$. Diagonal elements cannot decrease. Off-diagonal elements have no such rule.

## Any crystal: the frequencies

Let $\mathbf q\to0$ along $\mathbf n$. As before $\mathbf E=E_n\mathbf n$ and $\mathbf n\cdot\mathbf D=0$, that is

$$\varepsilon_{\rm v}(\mathbf n^T\varepsilon^\infty\mathbf n)E_n+\frac e\Omega\mathbf n^TZ^*u=0 .$$

Solve for $E_n$ and insert it into the equation of motion. In mass-weighted form the dynamical matrix becomes

$$D(\mathbf n)=D+s\,hh^{T},\qquad h=M^{-1/2}Z^{*T}\mathbf n,\qquad s=\frac{e^2}{\varepsilon_{\rm v}\Omega\,\mathbf n^T\varepsilon^\infty\mathbf n}.$$

The component of $h$ along $\xi_m$ is $\mathbf n\cdot\mathbf z_m$. It vanishes for acoustic modes, so we may work in the optical subspace, where $D$ has an inverse if all $\omega_m^2>0$. There

$$\frac{\det D(\mathbf n)}{\det D}=\det\!\left(1+s\,D^{-1}hh^{T}\right).$$

The matrix on the right leaves every vector perpendicular to $h$ unchanged, which gives all eigenvalues but one the value 1. The vector $D^{-1}h$ is an eigenvector with eigenvalue $1+s\,h^TD^{-1}h$. It is not among the perpendicular ones, since $h^TD^{-1}h>0$ for $h\neq0$. The determinant is therefore

$$1+s\sum_m\frac{(\mathbf n\cdot\mathbf z_m)^2}{\omega_m^2}=1+\frac{\mathbf n^T(\varepsilon^0-\varepsilon^\infty)\mathbf n}{\mathbf n^T\varepsilon^\infty\mathbf n},$$

where the boxed formula has been used. With $\omega_m(\mathbf n)$ the optical frequencies of $D(\mathbf n)$,

$$\prod_m\frac{\omega_m^2(\mathbf n)}{\omega_m^2}=\frac{\mathbf n^T\varepsilon^0\mathbf n}{\mathbf n^T\varepsilon^\infty\mathbf n}.$$

**Limit: cubic crystals.** Each polar triplet can be given a basis with one mode charge along $\mathbf n$ and two perpendicular to it. The perpendicular modes do not enter $h$, keep their frequencies and cancel. One LO factor per polar triplet remains. With a single triplet this is the Lyddane-Sachs-Teller relation; with several, the product over all of them is needed.

## Test on a triclinic crystal

The formulas were tested on a triclinic model with round parameters: three point ions per cell, with charges $+2e,-e,-e$, polarizabilities and springs. The Coulomb forces are summed over the infinite lattice. The springs join whole sublattices and do not depend on the wavevector, so they do not resist strain: this model, like the rock-salt model below, has imaginary acoustic branches at small finite $\mathbf q$. It serves only for the optical modes and the response at fixed strain. The model has no rotation axis or mirror, but every ion sits on an inversion centre. This removes the forces at equilibrium and any piezoelectric coupling, so crystals without inversion are not covered by the test.

The comparison values come from a different route through the same lattice sums, one that uses neither Born charges nor modes. A longitudinal external field $E_{\rm ext}$ with small finite $\mathbf q$ is applied, and the polarization $P_n$ along $\mathbf n$ is computed with the dipoles and the ions relaxed, one sublattice being held in place to remove the rigid shift and keep the strain fixed. Here $E_n=E_{\rm ext}-P_n/\varepsilon_{\rm v}$, while $\mathbf n\cdot\mathbf D=\varepsilon_{\rm v}E_{\rm ext}$ gives $E_n=E_{\rm ext}/(\mathbf n^T\varepsilon^0\mathbf n)$. Therefore

$$\frac1{\mathbf n^T\varepsilon^0\mathbf n}=1-\frac{P_n}{\varepsilon_{\rm v}E_{\rm ext}} .$$

Clamped ions give $\varepsilon^\infty$ in the same way. Along six directions, enough to fix a symmetric tensor, the largest relative difference from the formulas is $4\times10^{-8}$ at $q=10^{-4}$ bohr$^{-1}$. This is the error of using a finite wavevector; along $(0,1,1)$ it grows as $q^2$.

For $\mathbf n$ along $(0,1,1)$ the tensors give

$$\frac{\tfrac12(3.945+3.643)+0.065}{\tfrac12(2.124+2.180)+0.058}=\frac{3.859}{2.210}=1.746 .$$

The frequencies, in cm$^{-1}$, are

- zero field: 362.8, 454.2, 497.1, 522.1, 581.8, 602.1;
- along $\mathbf n$: 392.0, 484.2, 497.9, 532.1, 584.1, 673.8.

The product of the six squared ratios is also 1.746. The highest pair alone gives $(673.8/602.1)^2=1.25$, so the one-pair relation would be badly wrong here. All six modes rise, but unevenly: the first, second and sixth in the list together supply about nine tenths of the logarithm of the product.

Two other features are worth reading from the numerical output:

- The element $\varepsilon_{12}$ goes from $+0.02$ to $-0.83$ when the ions relax, an instance of the missing sign rule.
- The Born tensor of the $+2e$ ion has 2.99 as its largest element, and its 12 and 21 elements differ ($-0.18$ and $-0.22$). In this model the only contribution beyond the bare charge comes from the dipoles the moving ion induces; here they raise it. It need not be symmetric, since one index belongs to the polarization and the other to the displacement.

## Second test: rock salt, and why $Z^*$ is a separate input

A rock-salt model of the same kind, with charges $\pm e$, has TO and LO modes at 227.0 and 374.9 cm$^{-1}$. The squared ratio is 2.726, equal to $\varepsilon^0/\varepsilon^\infty=6.258/2.296$.

In this model $Z^*$ follows from $\varepsilon^\infty$. In rock salt each sublattice is arranged with cubic symmetry about every ion, so the local field at every ion is $\mathbf E+\mathbf P/(3\varepsilon_{\rm v})$. Let $\alpha$ be the summed polarizability per cell, defined by dipole $=\alpha\times$ local field, and $x=\alpha/(3\varepsilon_{\rm v}\Omega)$.

- Clamped ions: $\mathbf P=3\varepsilon_{\rm v}x\,[\mathbf E+\mathbf P/(3\varepsilon_{\rm v})]$, so $\mathbf P=3\varepsilon_{\rm v}x\mathbf E/(1-x)$ and $\varepsilon^\infty+2=3+3x/(1-x)=3/(1-x)$.
- Displaced ions at $\mathbf E=0$: $\mathbf P=e\mathbf w/\Omega+x\mathbf P$, so $Z^*=1/(1-x)$.

Together, $Z^*=(\varepsilon^\infty+2)/3=1.43$, the value the lattice sum gives. For NaCl, with nearly the same $\varepsilon^\infty$, the rough input is 1.1. The relation $Z^*=(\varepsilon^\infty+2)/3$, derived for point ions of charge $\pm e$ with fixed polarizabilities, thus does not reproduce the NaCl input. The Born charge has to be computed or measured; it should not be inferred from $\varepsilon^\infty$.

## Where the result fails

**Unstable modes.** If some $\omega_m^2<0$, the structure is not a minimum and has no static response to speak of, although the boxed sum still returns a number. Halving the springs of the triclinic model produces such a mode, at $212i$ cm$^{-1}$. Look at the zero-field frequencies before using $\varepsilon^0$.

**Free strain.** All of the above holds the cell fixed. In a piezoelectric crystal a static field also strains the cell, and the strain adds polarization. At constant stress the diagonal elements of the static tensor are therefore larger or, where symmetry forbids the coupling, unchanged. The latter happens in quartz for a field along the optic axis. In rock salt, inversion symmetry removes this linear effect.

**Very small wavevectors.** For $q$ comparable with $\omega/c$, transverse vibrations mix with light and the condition $\mathbf q\times\mathbf E=0$ is lost.

**Anharmonicity and damping.** The frequencies here are harmonic and sharp. When phonon lines are broad or shift strongly with temperature, the product relation in this form is an approximation whose error these notes do not estimate.

## Calculated quantities

```
TRICLINIC TEST CRYSTAL (round model parameters)
cell volume: 420.00 bohr^3
eps_inf row 1 (no unit): 1.9148  0.0228  0.0192
eps_inf row 2 (no unit): 0.0228  2.1236  0.0583
eps_inf row 3 (no unit): 0.0192  0.0583  2.1804
eps_static row 1 (no unit): 4.2420  -0.8252  -0.3719
eps_static row 2 (no unit): -0.8252  3.9448  0.0653
eps_static row 3 (no unit): -0.3719  0.0653  3.6427
Born tensor of ion 1, row 1 (e): 2.9933  -0.1770  -0.1351
Born tensor of ion 1, row 2 (e): -0.2189  2.4248  -0.0679
Born tensor of ion 1, row 3 (e): -0.1605  -0.0684  2.6680
zero-field modes (cm^-1): 362.77  454.15  497.14  522.14  581.76  602.13
modes for q along (0,1,1) (cm^-1): 392.03  484.20  497.93  532.11  584.12  673.82
product of squared frequency ratios (no unit): 1.745899
directly computed eps ratio, same q (no unit): 1.745899
largest relative eps error, six directions: 4.1e-08
largest relative product error, six directions: 7.5e-08
springs halved, unstable mode: 211.9 i cm^-1 (imaginary)
ROCK-SALT TEST CRYSTAL (round model parameters)
eps_inf, eps_static (no unit): 2.2955  6.2575
Born charge of cation (e): 1.4318
TO, LO (cm^-1): 227.04  374.86
(LO/TO)^2 (no unit): 2.726020
eps_static/eps_inf (no unit): 2.726021
NaCl (rough two-figure inputs)
input cubic lattice constant: 5.6 angstrom
input eps_inf (no unit): 2.3
input TO wavenumber: 160 cm^-1
input Born charge: 1.1 e
masses of Na, Cl: 22.990, 35.450 u
reduced mass: 13.946 u = 2.3157e-26 kg
primitive-cell volume: 43.904 angstrom^3
TO angular frequency: 3.0138e+13 rad/s
TO force constant: 21.035 N/m
ionic plasma wavenumber: 311.8 cm^-1
lattice part of eps (no unit): 3.799
eps_static (no unit): 6.099
eps_static/eps_inf (no unit): 2.652
LO/TO (no unit): 1.628
LO from the LST relation: 260.5 cm^-1
LO from diagonalization: 260.5 cm^-1
LO frequency: 7.81 THz
lattice share of static polarization: 74.5 %
applied macroscopic field: 1.0e+07 V/m
relative Na-Cl displacement: 0.0838 pm
eps_static range from input rounding (no unit): 5.4 to 6.9
LO range from input rounding: 246 to 275 cm^-1
```
